\section*{Hydrogen momentum thickness compared with the height of a reactor channel}

\section*{Problem}

Hydrogen at $T=900$ K and $p=0.1$ bar (75 Torr) flows at $U=1$ m/s along a flat plate. These are round numbers in the rough range of low-pressure vapour-phase epitaxy of III--V semiconductors, where hydrogen can serve as the carrier gas. Take the viscosity as $\mu=1.9\times10^{-5}$ Pa\,s, a rough typical value.

(a) Estimate the momentum thickness at $x=10$ cm from the leading edge. Does it exceed the height $H=2$ cm of a typical channel?

(b) Do the displacement thickness and the 99\,\% velocity thickness exceed $H$?

(c) How far can the flat-plate estimate be trusted here?

(d) What is the state of the flow 10 cm inside a real channel of height $H$?

\section*{Solution}

\subsection*{(a) Momentum thickness}

The gas is treated as ideal and isothermal, and the flow as steady, laminar and two-dimensional. With molar mass $M=2.016$ g/mol,
\begin{align}
\rho&=\frac{pM}{RT}=\frac{10^4\times2.016\times10^{-3}}{8.314\times900}
=2.69\times10^{-3}\ \text{kg/m}^3,\\
\nu&=\frac{\mu}{\rho}=70.5\ \text{cm}^2/\text{s},\qquad
Re_x=\frac{Ux}{\nu}=\frac{100\times10}{70.5}=14.2 .
\end{align}

Let $y$ be the distance from the plate and $(u,v)$ the velocity components along $x$ and $y$. Boundary-layer theory assumes a layer thin compared with $x$. It therefore drops diffusion along $x$ and, for a plate in a uniform stream, takes the pressure as constant:
\begin{equation}
u\,u_x+v\,u_y=\nu u_{yy},\qquad u_x+v_y=0. \label{bl}
\end{equation}
The wall conditions are $u=v=0$, and $u\to U$ far away. In a time $x/U$ momentum diffuses a distance of order
\begin{equation}
\ell=\sqrt{\nu x/U}=2.66\ \text{cm},
\end{equation}
which suggests $\eta=y/\ell$ as the variable. Continuity is satisfied by a stream function $\psi=U\ell f(\eta)$, with $u=\psi_y$ and $v=-\psi_x$. Since $\ell\propto x^{1/2}$, we have $\eta_x=-\eta/(2x)$, and so
\begin{align}
u&=Uf',& v&=\frac{U\ell}{2x}(\eta f'-f),\\
u_x&=-\frac{U}{2x}\eta f'',& u_y&=\frac{U}{\ell}f'',\qquad u_{yy}=\frac{U}{\ell^2}f'''.
\end{align}
In the momentum equation the two terms containing $\eta f'f''$ cancel:
\begin{equation}
-\frac{U^2}{2x}\eta f'f''+\frac{U^2}{2x}(\eta f'-f)f''
=-\frac{U^2}{2x}ff''=\frac{\nu U}{\ell^2}f'''=\frac{U^2}{x}f''' .
\end{equation}
This is the Blasius equation,
\begin{equation}
f'''+\tfrac12 ff''=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1. \label{blasius}
\end{equation}

The momentum thickness measures the deficit of momentum flux caused by the plate:
\begin{equation}
\theta=\int_0^\infty\frac uU\left(1-\frac uU\right)dy
=\ell\int_0^\infty f'(1-f')\,d\eta .
\end{equation}
Integrate by parts, using $f'=df/d\eta$, and then replace $ff''$ by $-2f'''$:
\begin{equation}
\int_0^\infty f'(1-f')\,d\eta
=\bigl[f(1-f')\bigr]_0^\infty+\int_0^\infty ff''\,d\eta
=-2\bigl[f''\bigr]_0^\infty=2f''(0).
\end{equation}
The boundary terms at infinity vanish. Equation \eqref{blasius} gives $f''=f''(0)\exp(-\frac12\int_0^\eta f\,d\eta')$, and since $f$ grows like $\eta$, both $f''$ and $1-f'$ fall off faster than any power of $\eta$.

One number, $f''(0)$, is still needed. If $g(s)$ solves the same equation with $g(0)=g'(0)=0$ and $g''(0)=1$, then $f(\eta)=c\,g(c\eta)$ is also a solution, because $f'''$ and $ff''$ both acquire the factor $c^4$. The outer condition $f'(\infty)=c^2g'(\infty)=1$ fixes $c$. Numerical integration of $g$ outward from the wall by a Runge--Kutta method gives $g'(\infty)=2.0854$. Hence $c=0.6925$ and $f''(0)=c^3=0.3321$. The estimate is
\begin{equation}
\theta=2f''(0)\sqrt{\frac{\nu x}{U}}=0.664\times2.66\ \text{cm}
\approx1.8\ \text{cm}. \label{theta}
\end{equation}
To one more digit it is 1.76 cm, or 17.6 mm. The answer to the question is no: the estimated momentum thickness is $0.88H$, slightly below the channel height.

Since $\nu=\mu RT/(pM)$, equation \eqref{theta} gives $\theta\propto\sqrt{\mu Tx/(pU)}$. To reach $H$, the quantity under the root must grow by $(H/\theta)^2=1.29$. This could come from a viscosity 29\,\% larger, a distance of 12.9 cm, or a pressure of $0.1/1.29=0.078$ bar, with the other quantities held fixed in each case. The table shows these cases at $U=1$ m/s. Its last row uses cold gas, with the rough law $\mu\propto T^{0.7}$. At fixed pressure this means $\nu\propto T^{1.7}$, and $\nu=10.9$ cm$^2$/s at 300 K.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $p$ (bar) & $x$ (cm) & $\theta$ (cm) & $\theta/H$\\
\hline
900 & 0.10 & 2.5 & 0.88 & 0.44\\
900 & 0.10 & 10 & 1.76 & 0.88\\
900 & 0.10 & 12.9 & 2.00 & 1.00\\
900 & 0.078 & 10 & 2.00 & 1.00\\
300 & 0.10 & 10 & 0.69 & 0.35
\end{tabular}
\end{center}

The extra digits serve to compare the cases within the Blasius formula; they do not state its accuracy.

\subsection*{(b) The other two thicknesses}

The displacement thickness is the distance by which the slowed gas pushes the outer flow away from the plate. From the same numerical profile,
\begin{equation}
\delta^*=\int_0^\infty\left(1-\frac uU\right)dy
=\ell\lim_{\eta\to\infty}(\eta-f)=1.72\,\ell=4.6\ \text{cm}.
\end{equation}
The velocity reaches $0.99U$ at $\eta=4.91$, so $\delta_{99}=4.91\,\ell=13$ cm. Both lengths exceed $H$, the first by a factor of about 2.3 and the second by about 6.5.

The three thicknesses answer different questions. The factor $u/U$ in $\theta$ gives little weight to the slow gas near the wall, which makes $\theta$ the smallest of the three. To ask whether a free stream can survive between the channel walls, one should look at $\delta_{99}$, and its answer is clear: the plate layer would be far thicker than the channel.

\subsection*{(c) Trust in the plate estimate}

The result $\delta_{99}=13$ cm is larger than $x=10$ cm, which contradicts the assumption of a thin layer. The neglected term can be sized from the solution itself. Differentiating $u_x$ once more gives
\begin{equation}
u_{xx}=\frac{U}{2x^2}\eta f''+\frac{U\eta}{4x^2}(f''+\eta f''')
=\frac{U}{4x^2}\left(3\eta f''+\eta^2f'''\right).
\end{equation}
With $\ell^2=x^2/Re_x$, the largest value of $|u_{xx}|$ across the layer, divided by the largest value of $|u_{yy}|$, is
\begin{equation}
\frac{1}{Re_x}\,\frac{\max|3\eta f''+\eta^2f'''|}{4\max|f'''|}=0.20 .
\end{equation}
The outer flow is disturbed as well. At the edge of the layer $\eta f'-f\to\eta-f\to1.72$, so the gas leaves the plate with
\begin{equation}
\frac{v_e}{U}=\frac{\ell}{2x}\times1.72=\frac{1.72}{2\sqrt{14.2}}=0.23 .
\end{equation}

These ratios are sizes of neglected effects, not computed corrections to $\theta$. They are nevertheless larger than the 12\,\% of $H$ that separates $\theta$ from $H$. The Blasius value lies below 2 cm, but this leading-order theory cannot settle the comparison for a real plate. Beyond leading order the integral that defines $\theta$ does not even converge for a semi-infinite plate in an unbounded stream. The displaced outer flow leaves a deficit $1-u/U\approx1.72\sin(\varphi/2)/(2\sqrt{Ur/\nu})$, with $r,\varphi$ polar coordinates about the leading edge, which falls only as $y^{-1/2}$ and is still about 0.06 at $y=60$ cm. What stays finite is the wall drag, $\int_0^x\tau_w\,dx'/(\rho U^2)$ with $\tau_w$ the wall shear stress, which equals $\theta$ in Blasius theory. The full Navier--Stokes equations for such a plate give about 2.0 cm for it, some 15\,\% above the Blasius value and level with $H$. The difficulty grows towards the leading edge: in the first row of the table $Re_x$ is only 3.5.

\subsection*{(d) Inside the channel}

With two walls, the integral for the momentum thickness runs over the finite height. Let $q=u/U_r$, where $U_r$ is any chosen reference speed. For every real $q$,
\begin{equation}
q(1-q)=\tfrac14-\left(q-\tfrac12\right)^2\le\tfrac14
\quad\Rightarrow\quad
\theta_{\rm ch}=\int_0^H q(1-q)\,dy\le\frac H4=5\ \text{mm}.
\end{equation}
For gas of uniform density, a momentum thickness larger than $H/4$, let alone the channel height, is therefore impossible inside the channel, whatever the profile. With varying density the integrand carries an extra factor $\rho/\rho_r$, with $\rho_r$ a reference density, and the bound changes accordingly. For the parabolic profile of developed flow, referred to its centreline speed, $q=4s(1-s)$ with $s=y/H$, and
\begin{equation}
\frac{\theta_{\rm ch}}{H}=\int_0^1\left[4s(1-s)-16s^2(1-s)^2\right]ds
=\frac23-\frac{8}{15}=\frac{2}{15},
\end{equation}
so $\theta_{\rm ch}=2.7$ mm, counting both walls.

It remains to find whether the flow has become parabolic by 10 cm. Let 1 m/s now be the mean speed. Measure lengths in $h=H/2=1$ cm, speeds in $U$, and $y$ from the centreline. The developed profile is $V=\frac32(1-y^2)$, and $R=Uh/\nu=100\times1/70.5=1.42$.

Add a small disturbance with stream function $\psi$. The vorticity $v_x-u_y$ becomes $-V'-\nabla^2\psi$. In steady flow it is carried by the gas and diffuses. To first order in $\psi$, with $v=-\psi_x$,
\begin{equation}
-V\partial_x\nabla^2\psi+V''\psi_x=-\frac1R\nabla^4\psi .
\end{equation}
For $\psi=\phi(y)e^{-ax}$, each $\partial_x$ gives a factor $-a$. Multiplying by $-R$ and collecting terms, with $D=d/dy$,
\begin{equation}
(D^2+a^2)^2\phi+Ra\left[V(D^2+a^2)\phi-V''\phi\right]=0,
\qquad \phi=\phi'=0\ \text{at}\ y=\pm1 . \label{mode}
\end{equation}
Diffusion along the channel is retained here. A velocity disturbance symmetric about the centreline has odd $\phi$.

In the limit $R\to0$ the odd solutions are $\phi=A\sin ay+By\cos ay$. The wall conditions are
\begin{align}
A\sin a+B\cos a&=0,\\
Aa\cos a+B(\cos a-a\sin a)&=0.
\end{align}
A nonzero solution needs a vanishing determinant,
\begin{equation}
\sin a\,(\cos a-a\sin a)-a\cos^2a=0
\quad\Rightarrow\quad \sin2a=2a .
\end{equation}
The root with the smallest positive real part is $a=3.75\pm1.38i$. For $R=1.42$, expanding $\phi$ in odd polynomials that satisfy the wall conditions turns \eqref{mode} into a matrix eigenvalue problem, whose slowest downstream-decaying mode has $a=3.38\pm1.37i$. The decay length is
\begin{equation}
\frac{h}{\mathrm{Re}\,a}=\frac{10\ \text{mm}}{3.38}=3.0\ \text{mm},
\end{equation}
and 10 cm contains 34 such lengths. Inertia lengthens the decay only modestly from its creeping-flow value of $10/3.75=2.7$ mm, so an error of some tens of per cent in $\mu$ would not alter the conclusion. The linear calculation does not describe the first stretch behind the inlet, where the disturbance is large, but it leaves ample distance for that stretch. An asymmetric inlet also excites modes with even $\phi$, which decay more slowly: $\sin2a=-2a$ gives $a=2.11\pm1.13i$ for $R\to0$, and at $R=1.42$ the slowest has $a=1.71\pm1.19i$, a decay length of 5.9 mm, of which 10 cm still contains 17. For isothermal gas the flow at 10 cm is developed.

\subsection*{Comparison with a real reactor}

A heated horizontal reactor breaks the assumption of uniform temperature, because the gas enters cold and is heated mainly from the substrate side. The last row of the table covers only the simpler case of uniformly cold gas: at the same speed and pressure, gas at 300 K has a plate value of 0.69 cm. If instead the mass flux is held fixed, the cold gas moves three times more slowly, and the value rises by $\sqrt3$ to about 1.2 cm.

Heating also brings buoyancy. For walls at 900 K and 300 K, take the mean temperature $T_m=600$ K, where $\nu=35.4$ cm$^2$/s. Then $Gr=g(\Delta T/T_m)H^3/\nu^2=6.3$ and $Re_H=UH/\nu=5.6$. The buoyancy force is $Gr/Re_H^2=0.2$ of the inertial scale $\rho U^2/H$, but $Gr/Re_H=1.1$ times the viscous scale $\mu U/H^2$. Where the temperature depends on height alone, pressure balances this force in a horizontal channel. Near the start of the heated section the balance is incomplete. There the force should be compared with the pressure gradient that drives the developed flow. Since $V''=-3$ in units of $U/h^2$, this gradient is $3\mu U/h^2=12\mu U/H^2$, and the buoyancy force is only about 0.09 of it. Here $\Delta T/T_m=1$ stands for the relative density difference; the ideal-gas value between the two walls, relative to the density at $T_m$, is $2-\frac23=\frac43$, which raises the ratio to 0.12. This suggests that buoyancy distorts the profile only slightly; the distortion is not computed here. Heating changes the flow in other ways too: the gas expands and accelerates, and the viscosity varies across the channel. For a conduction temperature profile between 900 K and 300 K, with viscosity and conductivity both $\propto T^{0.7}$, the developed velocity peak lies $0.56H$ from the hot wall, and the profile departs from the parabola by up to 0.11 of the peak speed.

Wall slip is small by comparison. The mean free path $(\mu/p)\sqrt{\pi RT/(2M)}$ is 4.6 $\mu$m, or $2.3\times10^{-4}$ of $H$.
